# Transverse non-local conductivity of a free-electron gas

A transverse electric field that varies over a distance comparable with the electron mean free path drives a current that depends on the field along the electron paths since the last collision. For a field of wave number $q$ and angular frequency $\omega$, the derivation below leads to

$$
\sigma_T(q,\omega)=\frac{\sigma_0}{1-i\omega\tau}\,\frac{3}{2a^3}\left[(1+a^2)\arctan a-a\right],\qquad a=\frac{q\ell}{1-i\omega\tau}. \tag{1}
$$

Here $\sigma_0=ne^2\tau/m$ is the static uniform conductivity, $\ell=v_F\tau$ the mean free path, $n$ the electron density, $\tau$ the relaxation time and $v_F$ the Fermi velocity.

## Premises and conventions

SI units are used. The electrons have charge $-e$ with $e>0$, mass $m$, momentum $\mathbf p=m\mathbf v$, energy $\varepsilon=p^2/2m$ and two spin states. They fill an unbounded, uniform medium. The premises are:

1. The motion is semiclassical, which requires $q\ll k_F$, where $k_F=p_F/\hbar$ is the Fermi wave number.
2. The gas is degenerate, $k_BT\ll\varepsilon_F$, and the energy derivative of the Fermi function is replaced by its zero-temperature form.
3. Collisions conserve the local number of electrons and relax the distribution at the rate $1/\tau$, with constant $\tau$, towards an isotropic Fermi function of temperature $T$.
4. The response is linear in the field.

The field points along $x$ and varies along $z$:

$$
\mathbf E=\hat{\mathbf x}\,E_0\,e^{i(qz-\omega t)},\qquad q>0,\quad \omega>0. \tag{2}
$$

Physical fields are the real parts. Faraday's law gives the accompanying magnetic field $\mathbf B=\hat{\mathbf y}\,(q/\omega)E_0e^{i(qz-\omega t)}$. The conductivity is defined by $j_x=\sigma_TE_x$ for this field.

## Linearised kinetic equation

The Boltzmann equation for the distribution $f(\mathbf r,\mathbf p,t)$ reads

$$
\frac{\partial f}{\partial t}+\mathbf v\cdot\nabla f-e(\mathbf E+\mathbf v\times\mathbf B)\cdot\frac{\partial f}{\partial\mathbf p}=-\frac{f-f_{\rm loc}}{\tau}. \tag{3}
$$

Let $f_0(\varepsilon)$ be the equilibrium Fermi function and $f_0'=\partial f_0/\partial\varepsilon$. To first order in the field, write

$$
f=f_0+(-f_0')\,\chi(\mathbf p)\,e^{i(qz-\omega t)},\qquad
f_{\rm loc}=f_0+(-f_0')\,\eta\,e^{i(qz-\omega t)}. \tag{4}
$$

Both $\chi$ and $\eta$ are energies. The constant $\eta$ is the amplitude of a local shift of the chemical potential, which gives $f_{\rm loc}$ the same density as $f$.

In the force term, the first-order contribution contains $\partial f_0/\partial\mathbf p=\mathbf v f_0'$. The magnetic part vanishes because $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. The electric part is $-eE_xv_xf_0'=(-f_0')\,eE_xv_x$. After division by the common factor $(-f_0')e^{i(qz-\omega t)}$, equation (3) becomes

$$
(-i\omega+iqv_z)\chi+eE_0v_x=-\frac{\chi-\eta}{\tau}.
$$

Its solution is

$$
\chi=\frac{\eta-e\tau E_0v_x}{D},\qquad D=1-i\omega\tau+iqv_z\tau. \tag{5}
$$

## The density shift vanishes

Define the average of a function $A(\mathbf p)$ by

$$
\langle A\rangle=\frac{\int d^3p\,(-f_0')A}{\int d^3p\,(-f_0')}.
$$

The weight $-f_0'$ is non-negative and depends on energy alone. Conservation of the local electron number requires $\int d^3p\,(f-f_{\rm loc})=0$, hence $\eta=\langle\chi\rangle$. Inserting (5) gives

$$
\eta\left(1-\langle 1/D\rangle\right)=-e\tau E_0\,\langle v_x/D\rangle .
$$

The right side is zero: $D$ contains $v_z$ but not $v_x$, so the integrand is odd in $v_x$. On the left side,

$$
\operatorname{Re}\frac1D=\frac{1}{1+(qv_z-\omega)^2\tau^2},
$$

which is less than 1 except on the plane $v_z=\omega/q$. This plane has no weight in the average. The real part of $\langle1/D\rangle$ is therefore less than 1, the bracket cannot vanish, and $\eta=0$. The transverse field produces no density wave, and

$$
\chi=-\frac{e\tau E_0v_x}{1-i\omega\tau+iqv_z\tau}. \tag{6}
$$

The non-local content of (6) appears when the denominator is written as an integral over the time $s$ elapsed since the field acted:

$$
\frac{\tau}{1-i\omega\tau+iqv_z\tau}=\int_0^\infty ds\;e^{-s/\tau}\,e^{i\omega s-iqv_zs}.
$$

The second exponential is the field at the earlier time $t-s$ and earlier position $z-v_zs$, divided by the field at $(z,t)$. The first exponential is the probability of having no collision during $s$. Each electron thus sums the field along its straight path since its last collision.

## Current and integral over the Fermi surface

The current density amplitude along $x$ is

$$
j_x=-2e\int\frac{d^3p}{(2\pi\hbar)^3}\,v_x(-f_0')\chi
=2e^2\tau E_0\int\frac{d^3p}{(2\pi\hbar)^3}\,(-f_0')\,\frac{v_x^2}{D}. \tag{7}
$$

The components $j_y$ and $j_z$ contain $v_xv_y/D$ and $v_xv_z/D$. Both are odd in $v_x$ and integrate to zero, so the current is parallel to the field.

By premise 2, $-f_0'=\delta(\varepsilon-\varepsilon_F)$. Take spherical coordinates with the polar axis along $z$, polar angle $\theta$, azimuth $\varphi$ and $u=\cos\theta$. Then

$$
v_x^2=v^2(1-u^2)\cos^2\varphi,\qquad v_z=vu,\qquad d^3p=p^2\,dp\,du\,d\varphi=mp\,d\varepsilon\,du\,d\varphi .
$$

The last step uses $d\varepsilon=p\,dp/m$. The delta function sets $p=p_F$ and $v=v_F$, and the azimuthal integral of $\cos^2\varphi$ is $\pi$. Equation (7) becomes

$$
\sigma_T=e^2\tau\,\frac{2\pi\,m\,p_Fv_F^2}{(2\pi\hbar)^3}\int_{-1}^{1}\frac{1-u^2}{1-i\omega\tau+iq\ell u}\,du .
$$

Counting the occupied states gives the density

$$
n=\frac{2}{(2\pi\hbar)^3}\,\frac{4\pi p_F^3}{3}=\frac{p_F^3}{3\pi^2\hbar^3}.
$$

Since $m\,p_Fv_F^2=p_F^3/m$, the prefactor of the integral, apart from $e^2\tau$, is

$$
\frac{2\pi p_F^3}{8\pi^3\hbar^3m}=\frac{p_F^3}{4\pi^2\hbar^3m}=\frac{3n}{4m}.
$$

The conductivity is therefore

$$
\sigma_T=\frac{3\sigma_0}{4}\int_{-1}^{1}\frac{1-u^2}{1-i\omega\tau+iq\ell u}\,du. \tag{8}
$$

## Closed form

Taking $1-i\omega\tau$ out of the denominator leaves $1+iau$, with

$$
a=\frac{q\ell}{1-i\omega\tau}=q\ell\,\frac{1+i\omega\tau}{1+\omega^2\tau^2}.
$$

The real part of $a$ is positive. A zero of $1+iau$ at real $u$ would require a purely imaginary $a$, so the integrand has no pole on the path. Next,

$$
\frac{1}{1+iau}=\frac{1-iau}{1+a^2u^2}.
$$

The term linear in $u$ is odd and drops out. The remaining integrand is even, which gives

$$
\sigma_T=\frac{\sigma_0}{1-i\omega\tau}\,G(a),\qquad G(a)=\frac32\int_0^1\frac{1-u^2}{1+a^2u^2}\,du. \tag{9}
$$

The fraction is split as

$$
\frac{1-u^2}{1+a^2u^2}=-\frac1{a^2}+\left(1+\frac1{a^2}\right)\frac{1}{1+a^2u^2}.
$$

Bringing the right side to the common denominator confirms this: its numerator is $-1/a^2-u^2+1+1/a^2=1-u^2$.

The integral of the last factor is

$$
\int_0^1\frac{du}{1+a^2u^2}=\frac{\arctan a}{a}.
$$

For complex $a$ the principal branch applies. As $u$ runs from 0 to 1, the product $au$ follows a straight line from the origin into the right half-plane, where the principal arctangent is analytic. Collecting terms,

$$
G(a)=\frac32\left[-\frac1{a^2}+\frac{1+a^2}{a^3}\arctan a\right]
=\frac{3}{2a^3}\left[(1+a^2)\arctan a-a\right]. \tag{10}
$$

Equations (9) and (10) are the stated result (1).

## Local limit

For $|a|<1$ the series $\arctan a=a-a^3/3+a^5/5-\dots$ converges, and

$$
(1+a^2)\arctan a-a=\frac{2a^3}{3}-\frac{2a^5}{15}+\dots,\qquad
G(a)=1-\frac{a^2}{5}+\dots
$$

For $|a|\ll1$ the conductivity reduces to the Drude form

$$
\sigma_T\to\frac{\sigma_0}{1-i\omega\tau}.
$$

The first non-local correction is quadratic in $q$. At low frequency, $\omega\tau\ll1$, it lowers the conductivity by the fraction $(q\ell)^2/5$.

## Anomalous limit

For $\operatorname{Re}a>0$,

$$
\arctan a=\frac\pi2-\arctan\frac1a .
$$

The sum $\arctan a+\arctan(1/a)$ has zero derivative in this half-plane and equals $\pi/2$ at $a=1$. Expanding $\arctan(1/a)$ for $|a|>1$ and inserting it in (10) gives

$$
G(a)=\frac{3\pi}{4a}-\frac{3}{a^2}+\frac{3\pi}{4a^3}+\dots
$$

In the leading term the factor $1-i\omega\tau$ contained in $a$ cancels the one in (9). For $q\ell\gg|1-i\omega\tau|$ the limit is

$$
\sigma_T\to\sigma_\infty(q)=\frac{3\pi\sigma_0}{4q\ell}=\frac{3\pi ne^2}{4p_Fq}. \tag{11}
$$

The relaxation time has dropped out, because $\sigma_0$ and $\ell$ are both proportional to it. With the next term,

$$
\sigma_T\simeq\sigma_\infty(q)\left[1-\frac{4(1-i\omega\tau)}{\pi q\ell}\right]. \tag{12}
$$

The electrons responsible for this limit can be identified from (8). With $y=q\ell u-\omega\tau$, the real part is

$$
\operatorname{Re}\sigma_T=\frac{3\sigma_0}{4}\int_{-1}^{1}\frac{1-u^2}{1+y^2}\,du. \tag{13}
$$

The integrand is positive inside the interval, so the field loses energy to the electrons at every $q$ and $\omega$. Now let $q\ell\to\infty$ at fixed $\omega\tau$. With $du=dy/(q\ell)$, the range $|y|\le Y$ at fixed $Y$ contributes

$$
\frac{3\sigma_0}{4q\ell}\int_{-Y}^{Y}\frac{dy}{1+y^2}=\frac{3\sigma_0}{2q\ell}\arctan Y .
$$

For $Y=1$ this is half of $\sigma_\infty$. Half of the limiting dissipative current thus comes from electrons with $|qv_z-\omega|\tau\le1$, for which the phase of the field changes by at most one radian during $\tau$. These electrons occupy a range of $u$ of width $2/(q\ell)$, which is proportional to $1/\tau$. Their average response, which is their contribution divided by this width, is $3\pi\sigma_0/16$ and hence proportional to $\tau$. The product is independent of $\tau$.

## Illustration: a wiring metal at low temperature

Consider a model wiring metal at 4 K in a field of frequency 10 GHz. Its assumed parameters are an electron density of 8 × 10²⁸ m⁻³, the free-electron mass, and a relaxation time of 2 ps. The results are those of this model.

The wave number is set equal to the inverse skin depth, $q=1/\delta$. For a real local conductivity $\sigma$, with the displacement current left out, Maxwell's equations give $q^2=i\mu_0\omega\sigma$. The root that decays into the metal is $q=(1+i)/\delta$ with $\delta^2=2/(\mu_0\omega\sigma)$. Here $\delta$ is defined by the same relation with $\sigma$ replaced by $\sigma_\infty$ at the wave number $1/\delta$:

$$
\frac1{\delta^2}=\frac{\mu_0\omega}{2}\,\frac{3\pi ne^2}{4p_F}\,\delta
\quad\Longrightarrow\quad
\delta=\left(\frac{8p_F}{3\pi\mu_0\omega ne^2}\right)^{1/3}. \tag{14}
$$

This definition selects one real $q$ at which (1) is evaluated; it does not solve the field problem of a metal with a surface.

The density fixes $k_F=(3\pi^2n)^{1/3}$ and $v_F=\hbar k_F/m$. The quantities that enter (1) are then:

| Quantity | Value |
|---|---|
| Fermi velocity $v_F$ | 1.54 × 10⁶ m/s |
| Mean free path $\ell$ | 3090 nm |
| Static conductivity $\sigma_0$ | 4.51 × 10⁹ S/m |
| Skin depth $\delta$ from (14) | 195 nm |
| $\omega\tau$ | 0.126 |
| $q\ell=\ell/\delta$ | 15.9 |
| $\operatorname{Re}a$ | 15.6 |
| $\operatorname{Im}a$ | 1.96 |

The ratios required to be small by the first two premises are $q/k_F=$ 3.86 × 10⁻⁴ and $k_BT/\varepsilon_F=$ 5.09 × 10⁻⁵.

Equation (1) gives

- $\operatorname{Re}\sigma_T=$ 6.18 × 10⁸ S/m,
- $\operatorname{Im}\sigma_T=$ 6.11 × 10⁶ S/m.

The limit (11) gives $\sigma_\infty=$ 6.70 × 10⁸ S/m, and the real part of (12) is 6.16 × 10⁸ S/m. The magnitude of $\sigma_T$ is 0.138 times that of the Drude conductivity at the same frequency.

The choice of $q$ can be checked for consistency. Inserting $|\sigma_T|$ at this $q$ into $\delta^2=2/(\mu_0\omega\sigma)$ returns a length of 202 nm, which is 1.04 times the starting value. Inserting $\sigma_0$ instead gives 75.0 nm, which is shorter than $\delta$.

Doubling $\tau$ at the same $q$ and $\omega$ doubles $\sigma_0$ but multiplies $|\sigma_T|$ by 1.04. At this wave number, longer-lived electrons raise the transverse conductivity far less than they raise the static one.